# Film thickness where evaporation overtakes centrifugal drainage in spin drying: verification in Python

```python
"""Spin drying of a wetting water film: where evaporation overtakes drainage.

Result under test: a level film of thickness h thins as
    dh/dt = -K h^3 - e,   K = 2 omega^2 / (3 nu),
so the two rates are equal at h_star = (3 nu e / (2 omega^2))^(1/3).
A thick film dries in (2 pi / (3 sqrt 3)) h_star / e, and a well-mixed solute
of initial concentration c0 leaves c0 * h_star per area.
omega: angular speed, nu: kinematic viscosity of water, e: evaporation rate
(thickness per time), eta: dynamic viscosity, r: radius. SI units inside.
Material properties are rough typical values near 25 C.
"""
import numpy as np
from scipy.constants import R as GAS, g as GRAVITY, zero_Celsius
from scipy.integrate import (quad, solve_bvp, solve_ivp, trapezoid,
                             cumulative_trapezoid)
from scipy.optimize import brentq, minimize_scalar

# ---------------- inputs ----------------
rpm = 1000.0
omega = 2 * np.pi * rpm / 60
radius = 0.15
rho, eta = 1000.0, 0.90e-3
nu = eta / rho
evap = 0.20e-6
h_start = 20e-6
sigma, latent = 0.072, 2.44e6
rho_air, nu_air, D_vapour = 1.2, 1.5e-5, 2.5e-5
T_air, humidity, p_sat, molar_mass = zero_Celsius + 25, 0.40, 3200.0, 0.018
wafer_thickness, wafer_heat = 0.775e-3, 1.6e6    # m, J/(m^3 K)
visc_slope = 0.022                              # relative rise per K cooling
c0, D_solute = 1e-3, 1e-9                       # kg/m^3, m^2/s
contact_angle = np.radians(10.0)


def drain_coefficient(w, visc):
    return 2 * w**2 / (3 * visc)


def crossover(w, visc, e):
    return (3 * visc * e / (2 * w**2))**(1 / 3)


def scaled_time(x):
    """Closed form of the integral of 1/(1+s^3) from 0 to x."""
    return (np.log(1 + x) / 3 - np.log(x * x - x + 1) / 6
            + (np.arctan((2 * x - 1) / np.sqrt(3)) + np.pi / 6) / np.sqrt(3))


K = drain_coefficient(omega, nu)
h_star = crossover(omega, nu, evap)
unit_time = evap and h_star / evap
total_factor = 2 * np.pi / (3 * np.sqrt(3))
after_factor = np.log(2) / 3 + np.pi / (3 * np.sqrt(3))

# ---------------- closed time integral against quadrature ----------------
for x in (0.3, 1.0, 2.5, 7.0):
    assert abs(quad(lambda s: 1 / (1 + s**3), 0, x)[0] - scaled_time(x)) < 1e-9
assert abs(quad(lambda s: 1 / (1 + s**3), 0, np.inf)[0] - total_factor) < 1e-8
assert abs(quad(lambda s: 1 / (1 + s**3), 0, 1)[0] - after_factor) < 1e-9


# ---------------- uneven film with solute, finite volumes ----------------
def simulate(w, visc, e, start, cells=60):
    """Upwind volume and solute balance on rings; c0 is set to 1."""
    faces = np.linspace(0, radius, cells + 1)
    area = np.pi * np.diff(faces**2)
    centres = 0.5 * (faces[1:] + faces[:-1])
    h = start * (1 + 0.2 * np.cos(np.pi * centres / radius))
    solute = h.copy()
    target = 0.02 * crossover(w, visc, e)
    t, crossing = 0.0, None
    spread_start = np.ptp(h) / np.mean(h)
    while h.min() > target:
        outflow = 2 * np.pi * faces[1:]**2 * w**2 * h**3 / (3 * visc)
        carried = outflow * solute / h
        if crossing is None and outflow[-1] < e * area.sum():
            mean_h = np.sum(h * area) / area.sum()
            crossing = (mean_h, t, np.ptp(h) / mean_h)
        loss = np.diff(outflow, prepend=0.0) / area + e
        # short steps: h changes by about half a percent in each
        dt = 0.005 * np.min(h / (2 * w**2 * h**3 / (3 * visc) + e))
        solute = solute - dt * np.diff(carried, prepend=0.0) / area
        h = h - dt * loss
        t += dt
    t_dry = t + np.sum(h * area) / area.sum() / e
    residue = np.sum(solute * area) / area.sum()
    return crossing, t_dry, residue, spread_start


cases = [(omega, nu, evap, h_start)]
for w, visc, e in ((omega / 2, 3 * nu, 2 * evap), (2 * omega, nu, evap / 3)):
    cases.append((w, visc, e, 7 * crossover(w, visc, e)))
simulated = []
for w, visc, e, start in cases:
    crossing, t_dry, residue, spread0 = simulate(w, visc, e, start)
    hs = crossover(w, visc, e)
    x0 = start / hs
    # 2-3 percent: first-order time steps and the uneven start
    assert abs(crossing[0] / hs - 1) < 0.02
    expected_cross = hs / e * (scaled_time(x0) - scaled_time(1.0))
    assert abs(crossing[1] / expected_cross - 1) < 0.03
    assert abs(t_dry / (hs / e * scaled_time(x0)) - 1) < 0.03
    assert abs(residue / (start * (1 + x0**3)**(-1 / 3)) - 1) < 0.03
    assert crossing[2] < 0.2 * spread0
    simulated.append((crossing, t_dry, residue, spread0))

# ---------------- air flow over the disk (von Karman) ----------------
schmidt = nu_air / D_vapour
z_end = 20.0


def air_equations(z, y):
    F, dF, G, dG, H, c, dc = y
    return np.vstack((dF, F**2 - G**2 + H * dF, dG, 2 * F * G + H * dG,
                      -2 * F, dc, schmidt * H * dc))


def air_boundaries(a, b):
    return np.array([a[0], a[2] - 1, a[4], a[5] - 1, b[0], b[2], b[5]])


z = np.linspace(0, z_end, 300)
decay = np.exp(-z)
guess = np.vstack((0.5 * z * decay, 0.5 * (1 - z) * decay, decay, -decay,
                   -(1 - (1 + z) * decay), np.exp(-z / 2), -np.exp(-z / 2) / 2))
air = solve_bvp(air_equations, air_boundaries, z, guess, tol=1e-6,
                max_nodes=20000)
assert air.success
z_fine = np.linspace(0, z_end, 8001)
F, dF, G, dG, H, c, dc = air.sol(z_fine)
assert F.min() > -1e-3 and H[-1] < 0           # ordinary outward pumping
# wall shear must equal the momentum gathered in the whole air layer
assert abs(dF[0] - trapezoid(G**2 - 3 * F**2, z_fine)) < 1e-3
assert abs(-dG[0] - trapezoid(4 * F * G, z_fine)) < 1e-3
inner = cumulative_trapezoid(H, z_fine, initial=0)
transfer_number = -dc[0]
assert abs(transfer_number * trapezoid(np.exp(schmidt * inner), z_fine) - 1) < 1e-3
transfer = transfer_number * D_vapour * np.sqrt(omega / nu_air)
drag_per_r = rho_air * np.sqrt(nu_air) * omega**1.5 * dF[0]


# ---------------- flux from the velocity profile ----------------
def profile_flux(h, drag, n=400):
    """Radial flux in units omega^2 r h^3/nu, with Coriolis force and drag."""
    ds = 1.0 / n
    beta = omega * h**2 / nu
    top_slope = drag / (rho * omega**2 * h)
    A = np.zeros((n, n), complex)
    rhs = -np.ones(n, complex)
    i = np.arange(n)
    A[i, i] = -2 / ds**2 - 2j * beta
    A[i[:-1], i[:-1] + 1] = 1 / ds**2
    A[i[1:], i[1:] - 1] = 1 / ds**2
    A[-1, -2] = 2 / ds**2
    rhs[-1] -= 2 * top_slope / ds
    velocity = np.concatenate(([0], np.linalg.solve(A, rhs)))
    return trapezoid(velocity.real, dx=ds)


assert abs(3 * profile_flux(h_star, 0.0) - 1) < 1e-4
drag_share = 3 * drag_per_r / (2 * rho * omega**2 * h_star)
assert abs(3 * profile_flux(h_star, drag_per_r) - 1 - drag_share) < 1e-4
coriolis_loss = 1 - 3 * profile_flux(h_start, 0.0)

# ---------------- air drag included in the thinning law ----------------
S = drag_per_r / eta
h_drag = brentq(lambda h: K * h**3 + S * h**2 - evap, 0.1 * h_star, h_star)
# scaled by h_star for well-conditioned quadrature
s_rel = S * h_star**2 / evap
x_start = h_start / h_star
t_drag = unit_time * quad(lambda x: 1 / (1 + x**3 + s_rel * x**2), 0, x_start)[0]
log_loss = quad(lambda x: (x**2 + s_rel * x) / (1 + x**3 + s_rel * x**2),
                0, x_start)[0]
residue_drag = h_start * np.exp(-log_loss)


# ---------------- evaporation limited by air, with a cooling wafer ----------
def air_limited_rate(T):
    p = p_sat * np.exp(-latent * molar_mass / GAS * (1 / T - 1 / T_air))
    deficit = molar_mass / GAS * (p / T - humidity * p_sat / T_air)
    return transfer * deficit / rho


def cooling_run(heat_capacity):
    def thinning(t, y):
        h, T = y
        rate = air_limited_rate(T)
        drain = K * np.exp(-visc_slope * (T_air - T)) * h**3
        return [-drain - rate, -rho * latent * rate / heat_capacity]

    def equal(t, y):
        drain = K * np.exp(-visc_slope * (T_air - y[1])) * y[0]**3
        return (drain - air_limited_rate(y[1])) * 1e6

    def dry(t, y):
        return y[0] * 1e6
    dry.terminal = True
    run = solve_ivp(thinning, (0, 300), [h_start, T_air], events=(equal, dry),
                    rtol=1e-8, atol=[1e-13, 1e-8], max_step=0.5)
    assert len(run.t_events[0]) == 1 and len(run.t_events[1]) == 1
    return (run.y_events[0][0], run.t_events[0][0],
            run.y_events[1][0], run.t_events[1][0])


rate_warm = air_limited_rate(T_air)
steady = cooling_run(1e12)
h_warm = crossover(omega, nu, rate_warm)
assert abs(steady[0][0] / h_warm - 1) < 1e-4
assert abs(steady[3] / (h_warm / rate_warm * scaled_time(h_start / h_warm)) - 1) < 1e-4
at_cross, t_cross_cool, at_dry, t_dry_cool = cooling_run(
    wafer_thickness * wafer_heat)

# ---------------- resting film on a partly wetting surface ----------------
h_rest = 2 * np.sqrt(sigma / (rho * GRAVITY)) * np.sin(contact_angle / 2)
lowest = minimize_scalar(
    lambda h_mm: sigma * (1 - np.cos(contact_angle)) / (h_mm * 1e-3)
    + 0.5 * rho * GRAVITY * h_mm * 1e-3, bounds=(0.01, 5), method="bounded",
    options={"xatol": 1e-8})
assert abs(lowest.x * 1e-3 / h_rest - 1) < 1e-4
rim_width = (sigma * h_star / (rho * omega**2 * radius))**(1 / 3)

# ---------------- speed dependence with air-limited evaporation ----------
h_half_fixed = crossover(omega / 2, nu, evap)
h_half_air = crossover(omega / 2, nu, evap / np.sqrt(2))

# ---------------- printed numbers ----------------
um = 1e6
print(f"rotation speed: {rpm:.0f} rpm; omega: {omega:.2f} rad/s")
print(f"wafer radius: {radius*1e3:.0f} mm; start film: {h_start*um:.0f} um")
print(f"water: density {rho:.0f} kg/m3, viscosity {eta*1e3:.2f} mPa s")
print(f"kinematic viscosity: {nu:.2e} m2/s")
print(f"chosen evaporation rate: {evap*um:.2f} um/s")
print(f"drainage coefficient K: {K:.3e} 1/(m2 s)")
print(f"CROSSOVER THICKNESS h*: {h_star*um:.3f} um = {h_star*1e9:.0f} nm")
print(f"drainage rate at start film: {K*h_start**3*um:.1f} um/s")
print(f"h*/e: {unit_time:.2f} s")
print(f"time factors: total {total_factor:.4f}, below h* {after_factor:.4f}")
t_total = unit_time * scaled_time(x_start)
t_after = unit_time * after_factor
print(f"time from start film to h*: {t_total-t_after:.2f} s")
print(f"time from h* to dry: {t_after:.2f} s")
print(f"drying time from start film: {t_total:.2f} s")
print(f"drying time, very thick start: {unit_time*total_factor:.2f} s")
print(f"below h*: evaporated {after_factor*h_star*um:.3f} um,"
      f" drained {(1-after_factor)*h_star*um:.3f} um")
print(f"solute: {c0*1e3:.1f} mg/L; residue c0 h*: {c0*h_star*1e8:.3f} ng/cm2")
print(f"h* at half e: {crossover(omega,nu,evap/2)*um:.3f} um;"
      f" at double e: {crossover(omega,nu,2*evap)*um:.3f} um")
print(f"h* at {rpm/2:.0f} rpm: fixed e {h_half_fixed*um:.3f} um,"
      f" e ~ sqrt(omega) {h_half_air*um:.3f} um")
sim = simulated[0]
print(f"simulation: crossover {sim[0][0]*um:.3f} um at {sim[0][1]:.2f} s,"
      f" dry at {sim[1]:.2f} s")
print(f"simulation: residue/c0 {sim[2]*um:.3f} um")
print(f"simulation: thickness spread {100*sim[3]:.1f} % at start,"
      f" {100*sim[0][2]:.2f} % at crossover")
print(f"air: density {rho_air:.1f} kg/m3, kin. viscosity {nu_air:.1e} m2/s")
print(f"air Reynolds number at rim: {omega*radius**2/nu_air:.2e}")
print(f"air radial shear number: {dF[0]:.4f}")
print(f"air drag / centrifugal drainage at h*: {100*drag_share:.1f} %")
print(f"with air drag: crossover {h_drag*um:.3f} um, dry in {t_drag:.2f} s")
print(f"with air drag: residue/c0 {residue_drag*um:.3f} um")
print(f"vapour: diffusivity {D_vapour:.1e} m2/s, transfer number"
      f" {transfer_number:.4f}")
print(f"air: {T_air-zero_Celsius:.0f} C, humidity {100*humidity:.0f} %,"
      f" saturation pressure {p_sat/1e3:.1f} kPa")
print(f"vapour transfer speed: {transfer*1e3:.2f} mm/s")
print(f"air-limited evaporation, uncooled: {rate_warm*um:.3f} um/s")
print(f"latent heat: {latent/1e6:.2f} MJ/kg; wafer heat capacity:"
      f" {wafer_thickness*wafer_heat:.0f} J/(m2 K)")
print(f"viscosity rise on cooling: {100*visc_slope:.1f} %/K")
print(f"uncooled air-limited model: crossover {h_warm*um:.3f} um,"
      f" dry in {steady[3]:.2f} s")
print(f"cooling wafer: crossover {at_cross[0]*um:.3f} um"
      f" at {t_cross_cool:.2f} s")
print(f"cooling wafer: dry in {t_dry_cool:.2f} s")
print(f"cooling: {T_air-at_cross[1]:.2f} K at crossover,"
      f" {T_air-at_dry[1]:.2f} K when dry")
print(f"cooled evaporation: {air_limited_rate(at_cross[1])*um:.3f} um/s at"
      f" crossover, {air_limited_rate(at_dry[1])*um:.3f} um/s when dry")
print(f"omega h^2/nu: {omega*h_star**2/nu:.2e} at h*,"
      f" {omega*h_start**2/nu:.2e} at start")
print(f"Coriolis loss of drainage at start: {100*coriolis_loss:.3f} %")
print(f"surface tension: {sigma*1e3:.0f} mN/m; rim width scale for a bead of height h*: {rim_width*um:.0f} um")
print(f"solute diffusivity: {D_solute:.0e} m2/s; e h*/D:"
      f" {evap*h_star/D_solute:.1e}")
print(f"resting film at {np.degrees(contact_angle):.0f} deg contact angle:"
      f" {h_rest*1e3:.3f} mm = {h_rest/h_star:.0f} h*")
print("no test failed")
```

Printed output:

```
rotation speed: 1000 rpm; omega: 104.72 rad/s
wafer radius: 150 mm; start film: 20 um
water: density 1000 kg/m3, viscosity 0.90 mPa s
kinematic viscosity: 9.00e-07 m2/s
chosen evaporation rate: 0.20 um/s
drainage coefficient K: 8.123e+09 1/(m2 s)
CROSSOVER THICKNESS h*: 2.909 um = 2909 nm
drainage rate at start film: 65.0 um/s
h*/e: 14.55 s
time factors: total 1.2092, below h* 0.8356
time from start film to h*: 5.28 s
time from h* to dry: 12.16 s
drying time from start film: 17.44 s
drying time, very thick start: 17.59 s
below h*: evaporated 2.431 um, drained 0.478 um
solute: 1.0 mg/L; residue c0 h*: 0.291 ng/cm2
h* at half e: 2.309 um; at double e: 3.665 um
h* at 500 rpm: fixed e 4.618 um, e ~ sqrt(omega) 4.114 um
simulation: crossover 2.908 um at 5.30 s, dry at 17.44 s
simulation: residue/c0 2.903 um
simulation: thickness spread 40.0 % at start, 0.01 % at crossover
air: density 1.2 kg/m3, kin. viscosity 1.5e-05 m2/s
air Reynolds number at rim: 1.57e+05
air radial shear number: 0.5102
air drag / centrifugal drainage at h*: 11.9 %
with air drag: crossover 2.798 um, dry in 16.88 s
with air drag: residue/c0 2.775 um
vapour: diffusivity 2.5e-05 m2/s, transfer number 0.2943
air: 25 C, humidity 40 %, saturation pressure 3.2 kPa
vapour transfer speed: 19.44 mm/s
air-limited evaporation, uncooled: 0.271 um/s
latent heat: 2.44 MJ/kg; wafer heat capacity: 1240 J/(m2 K)
viscosity rise on cooling: 2.2 %/K
uncooled air-limited model: crossover 3.219 um, dry in 14.21 s
cooling wafer: crossover 3.032 um at 4.91 s
cooling wafer: dry in 20.65 s
cooling: 2.33 K at crossover, 7.26 K when dry
cooled evaporation: 0.215 um/s at crossover, 0.117 um/s when dry
omega h^2/nu: 9.85e-04 at h*, 4.65e-02 at start
Coriolis loss of drainage at start: 0.140 %
surface tension: 72 mN/m; rim width scale for a bead of height h*: 50 um
solute diffusivity: 1e-09 m2/s; e h*/D: 5.8e-04
resting film at 10 deg contact angle: 0.472 mm = 162 h*
no test failed
```
